Surface-optical phonon frequency at a planar Si/SiO2 interface

An oxide whose bulk transverse and longitudinal optical phonons lie at 56.0 and 69.9 meV has, against silicon, an interface phonon at 58.7 meV. This energy belongs to neither bulk mode, and it lies much nearer the transverse one. The boundary conditions on the electric field fix its position.

**1. Model and conventions**

The oxide fills z < 0 and silicon fills z > 0, with a sharp plane between them. Permittivities ε are relative, and ε_v is the vacuum permittivity. Fields vary as exp(iqx − iωt), with in-plane wavevector q > 0. Frequencies ω are angular; the numbers quoted are energies ħω.

The oxide has one polar lattice oscillator. Let w be the relative ionic displacement, scaled by the square root of reduced mass per volume, and a its coupling to the field:

ẅ = −ω_TO² w + aE

P = a w + ε_v(ε_∞ − 1)E

The second term of P is the electronic polarization, which follows the field at once. Thus ε_∞ is the permittivity above the lattice resonance but well below the electronic transitions. With the chosen time factor ẅ = −ω²w, so

w = aE/(ω_TO² − ω²).

Inserting this in D = ε_v E + P = ε_v ε_ox E gives

ε_ox(ω) = ε_∞ + a²/[ε_v(ω_TO² − ω²)].

At ω = 0 this must equal the static permittivity ε_0, which fixes a² = ε_v(ε_0 − ε_∞)ω_TO². Hence

ε_ox(ω) = ε_∞ + (ε_0 − ε_∞)ω_TO²/(ω_TO² − ω²),  ε_0 > ε_∞ > 0.   (1)

Silicon has no such polar oscillator in this model, and its permittivity ε_Si is a positive constant. Damping, free carriers and a gate are absent until section 4.

**2. The interface condition**

When q is much larger than the wavevector of light in the media, the magnetic induction term in Faraday's law can be dropped. Then curl E = 0 and E = −∇φ. Without free charge div D = 0, so inside each uniform medium

ε(ω)∇²φ = 0.

This product can vanish in two ways. If ε_ox = 0, φ need not obey Laplace's equation. Setting (1) to zero gives

ε_∞(ω_TO² − ω²) + (ε_0 − ε_∞)ω_TO² = 0,

ω_LO² = ω_TO² ε_0/ε_∞.

These are bulk longitudinal modes. They have D = 0 in the oxide, so they produce no field in silicon. At the pole ω = ω_TO there are also bulk transverse modes, with E = 0 and div w = 0. Neither family is the interface mode.

For finite, nonzero ε_ox, write φ = f(z)exp(iqx). Laplace's equation becomes f″ = q²f, with solutions exp(qz) and exp(−qz). Keeping those that vanish far from the interface,

f = A exp(qz) for z < 0,  f = B exp(−qz) for z > 0.

Continuity of the tangential field requires iqA = iqB, so A = B. The normal displacement is D_z = −ε_v ε ∂φ/∂z. At the interface its two values are

oxide side: −ε_v ε_ox qA

silicon side: +ε_v ε_Si qA

The signs differ because the potential rises towards the interface from the oxide and falls away from it into silicon. There is no free interface charge, so the two values are equal. Dividing by ε_v qA, which is nonzero for a mode,

ε_ox(ω) = −ε_Si.   (2)

The wavevector has cancelled because both decay constants equal q. In this model the frequency therefore has no dispersion, although the penetration depth 1/q does depend on q.

**3. The frequency and its meaning**

Insert (1) in (2) and multiply by ω_TO² − ω²:

(ε_∞ + ε_Si)(ω_TO² − ω²) + (ε_0 − ε_∞)ω_TO² = 0.

The terms in ω_TO² add up to (ε_0 + ε_Si)ω_TO², so

ω_SO² = ω_TO² (ε_0 + ε_Si)/(ε_∞ + ε_Si).   (3)

The equation is linear in ω², so there is one positive frequency for each q. Its place in the spectrum follows from two differences:

ω_SO² − ω_TO² = ω_TO²(ε_0 − ε_∞)/(ε_∞ + ε_Si) > 0

ω_LO² − ω_SO² = ω_TO² ε_Si(ε_0 − ε_∞)/[ε_∞(ε_∞ + ε_Si)] > 0

Since ω_LO² − ω_TO² = ω_TO²(ε_0 − ε_∞)/ε_∞, division gives

(ω_SO² − ω_TO²)/(ω_LO² − ω_TO²) = ε_∞/(ε_∞ + ε_Si).   (4)

This ratio explains the opening numbers. From the equation of motion the field in the oxide is E = (ω_TO² − ω²)w/a. Using the expressions for a² and for the two frequencies,

bulk longitudinal mode: E = −a w/(ε_v ε_∞)

interface mode: E = −a w/[ε_v(ε_∞ + ε_Si)]

In both modes the field opposes the displacement and stiffens the oscillator. At the interface the polarizable silicon reduces this opposing field. As ε_Si → ∞ the extra stiffness vanishes and ω_SO → ω_TO. Letting ε_Si → 0 in (3) gives ω_LO; this is a mathematical limit, since even vacuum has permittivity 1.

For the example take ε_0 = 3.9, ε_∞ = 2.5, ε_Si = 11.7 and ħω_TO = 56 meV. Then

(ω_SO/ω_TO)² = (3.9 + 11.7)/(2.5 + 11.7) = 15.6/14.2 = 1.0986

ħω_SO = 56 × √1.0986 = 58.7 meV, or 14.2 THz in ordinary frequency.

The ratio (4) is 2.5/14.2 = 0.18: on the scale of squared frequencies, the interface mode lies 18% of the way from the transverse to the longitudinal mode.

Equation (3) was tested by a calculation that does not assume (2). The oxide displacements and Poisson's equation were put on a grid with 20 nm of oxide, 18 nm of silicon and grounded outer ends, and the coupled equations of motion were diagonalized. With the same parameters and q = 0.5 nm⁻¹, the 800 modes were 400 transverse, 399 longitudinal and one other, at 58.696 meV. Doubling q left that energy unchanged to the printed digits. Within 8 nm of the interface its potential at q = 0.5 nm⁻¹ followed exp(−q|z|) to 2 × 10⁻⁵ of the interface value.

The choice q = 0.5 nm⁻¹ suits a silicon inversion layer. An electron with in-plane mass m = 0.19 electron masses and kinetic energy kT has wavevector k = √(2m kT)/ħ. After absorbing the phonon it has k′ = √[2m(kT + ħω_SO)]/ħ. Momentum conservation allows k′ − k ≤ q ≤ k′ + k, which at 300 K is 0.29 to 1.01 nm⁻¹. In the dense layer of section 4, an electron at the chemical potential, 61 meV above the subband edge, has the wider range 0.22 to 1.32 nm⁻¹. The potential at the chosen q decays over 2 nm. The thermal occupation is

N = 1/[exp(ħω_SO/kT) − 1] = 1/[exp(58.7/25.85) − 1] = 0.115.

Absorption is proportional to N and emission to N + 1. A mobility also needs the coupling strength, the electron wavefunctions and screening, none of which (3) supplies.

**4. Corrections**

Each correction below is evaluated with the other parameters fixed and is relative to 58.7 meV. The shifts should not be added, because the mechanisms act on one another.

**More than one oxide oscillator.** Let the oscillators have frequencies ω_j and strengths S_j, with ΣS_j = ε_0 − ε_∞. The interface condition is

F(ω²) = ε_∞ + ε_Si + Σ S_j ω_j²/(ω_j² − ω²) = 0.

F has poles at ω_j², tends to ε_∞ + ε_Si at high frequency, and has zeros at the interface frequencies Ω_j². It can therefore be written

F(ω²) = (ε_∞ + ε_Si) Π (ω² − Ω_j²)/(ω² − ω_j²).

At ω = 0 the sum form gives F = ε_0 + ε_Si. Equating the two forms there,

Π (Ω_j/ω_j)² = (ε_0 + ε_Si)/(ε_∞ + ε_Si).   (5)

Equation (3) thus assigns to one mode a stiffening that in reality is shared. Take transverse modes at 56 and 140 meV, with permittivity 3.0 between the bands, so that the strengths are 0.9 and 0.5. The interface modes are then at 57.7 and 142.5 meV. The lower one is 1.0 meV below the single-oscillator result, and the upper one is missing from that result altogether.

If only the lower mode is wanted, the upper oscillator can be treated as nearly static by using the permittivity between the bands in place of ε_∞:

56 × √[(3.9 + 11.7)/(3.0 + 11.7)] = 57.7 meV.

This agrees with the two-oscillator value to the digits shown. It requires the upper band to be well above the lower one, and it still omits scattering by the upper mode.

**A metal gate.** An ideal metal at z = −t holds φ = 0 there. The oxide solution becomes

f = A sinh[q(z + t)]/sinh(qt),

whose slope at the interface is qA coth(qt) instead of qA. Continuity of D_z then gives

ε_ox coth(qt) + ε_Si = 0, or ε_ox = −ε_Si tanh(qt).

So ε_Si in (3) is replaced by ε_Si tanh(qt):

ω² = ω_TO² [ε_0 + ε_Si tanh(qt)]/[ε_∞ + ε_Si tanh(qt)].   (6)

The mode now has dispersion. It tends to ω_SO for qt ≫ 1 and to ω_LO for qt → 0. At q = 0.5 nm⁻¹ a 2 nm oxide gives 59.3 meV, an upward shift of 0.64 meV, while a 5 nm oxide shifts the mode by 0.03 meV. The effect grows at smaller q: at 0.29 nm⁻¹, the lower end of the range for kinetic energy kT in section 3, the two shifts are 1.7 and 0.25 meV. The grid calculation with 2 nm of oxide also gives 59.336 meV, the value of (6).

**Inversion electrons.** Represent them by a thin sheet at depth d in silicon. A sheet charge σ exp(iqx) produces a direct potential proportional to exp(−q|z − d|). Gauss's law across the sheet fixes its amplitude as σ/(2ε_v ε_Si q). Add an image term r exp[−q(z + d)] in silicon and a transmitted term τ exp[q(z − d)] in the oxide, both relative to the direct amplitude. Continuity of φ and D_z at z = 0 requires

1 + r = τ,  ε_Si(1 − r) = ε_ox τ,

and therefore

r = (ε_Si − ε_ox)/(ε_Si + ε_ox).

The potential at the sheet is φ = Gσ/ε_v, with

G = [1 + r exp(−2qd)]/(2ε_Si q).

Write the electron response as σ = −ε_v Rφ. A free oscillation then needs

1 + RG = 0.   (7)

Two limits of R are simple. If the electrons follow the potential statically, their density changes by δn = (dn/dμ)eφ, where μ is the chemical potential. Their charge is −eδn, so

R = (e²/ε_v) dn/dμ.

For one parabolic subband with valley degeneracy g_v, the density of states is g = g_v m/(πħ²), including spin. Measuring μ from the subband edge, n = g kT ln[1 + exp(μ/kT)]. Differentiating and eliminating μ gives

dn/dμ = g[1 − exp(−n/(g kT))].

To solve (7), set y = R/(2ε_Si q). Then r = −b with b = exp(2qd)(1 + y)/y, and the definition of r gives

ε_ox = −ε_Si(b + 1)/(b − 1).

For static response y > 0 and b > 1. The oxide therefore faces an effective permittivity larger than ε_Si, and the phonon moves down towards ω_TO. With n = 10¹³ cm⁻², d = 1.5 nm and g_v = 2, the energy is 58.1 meV, a shift of −0.61 meV. The single subband is a simplification: a triangular-well estimate with the field of half the sheet charge puts about a fifth of the electrons in higher subbands at 300 K, and including them at the same depth changes the shift to about −0.7 meV. The fraction depends strongly on the assumed well. It is about 4% with the field of the whole sheet charge and a quarter to a third in self-consistent wells, but the shift stays between −0.6 and −0.7 meV.

In the opposite limit the electrons are a cold sheet with negligible random velocity. Newton's law along x, m dv/dt = e ∂φ/∂x, gives v = −eqφ/(mω). Charge conservation gives δn = nqv/ω = −neq²φ/(mω²). Since σ = −eδn,

R = −ne²q²/(ε_v mω²).

Equation (7) becomes

ω² = W[1 + r(ω)exp(−2qd)],  W = ne²q/(2ε_v ε_Si m).

To obtain a polynomial, put s = ε_∞ + ε_Si and x = ω². From (1) and (3),

ε_Si + ε_ox = s(ω_SO² − x)/(ω_TO² − x).

Substituting this in r and clearing the denominator,

s x(ω_SO² − x) = W{s(ω_SO² − x) + exp(−2qd)[(ε_Si − ε_∞)(ω_TO² − x) − (ε_0 − ε_∞)ω_TO²]}.   (8)

This quadratic in x describes a coupled phonon and plasmon. For the same sheet its roots are at 57.6 and 133.7 meV, so the lower mode is shifted by −1.05 meV. The grid calculation, with a sheet added at the same depth, reproduces the static energy and both cold-sheet energies to 0.001 meV.

Neither limit is strictly valid here. Static response needs ω ≪ qv, where v is a typical electron speed. The use of dn/dμ is a long-wavelength approximation; at this q and 300 K it overestimates the static response of free electrons by 3 to 4%. Cold response needs both ω ≫ qv and ħω ≫ ħ²q²/2m. Using the zero-temperature Fermi velocity, ħqv_F = 112 meV, about twice the phonon energy, while ħ²q²/2m = 50 meV is close to it. The two shifts are estimates, not bounds. They also depend on the zero thickness of the sheet: an electron density proportional to z² exp(−3z/d), which has the same mean depth, changes them to about −0.89 meV (static) and −1.84 meV (cold). With the dynamic response of free electrons at 300 K, which includes their random motion, the lower mode shifts by about −0.6 meV for the thin sheet and −0.9 meV for the thick layer. These values are close to the static ones, and the mode acquires a width of 0.3 to 0.5 meV. Electron collisions and correlation are still left out. The 133.7 meV root should not be read as a real mode of this layer. It lies in the range where single electrons can absorb energy, which at this q extends to about ħqv_F + ħ²q²/2m = 162 meV. When the random motion of the electrons is included in the dynamic response of the same thin sheet, the electronic loss peak lies near 200 meV instead and is about 30 meV wide. The second oxide mode, which (8) leaves out, would change this part of the spectrum further.

**Phonon damping.** Replace ω_TO² − ω² in (1) by ω_TO² − ω² − iγω. The algebra that led to (3) now gives

ε_ox + ε_Si = s(ω_SO² − ω² − iγω)/(ω_TO² − ω² − iγω).

A driven charge σ at the interface has potential σ/[ε_v q(ε_ox + ε_Si)]. The mean power it delivers is ½Re(φ* ∂σ/∂t), proportional to ω Im[−1/(ε_ox + ε_Si)]. Taking the imaginary part,

ω Im[−1/(ε_ox + ε_Si)] = [(ω_SO² − ω_TO²)/s] γ/(u² + γ²),  u = (ω_SO² − ω²)/ω.

At fixed σ the maximum is at u = 0, hence at ω_SO. The half-maximum points u = ±γ are the frequencies √(ω_SO² + γ²/4) ∓ γ/2, so the full width is γ. With ħγ = 6 meV, a numerical search of the left-hand side finds the peak at 58.696 meV and a width of 6.000 meV. A free oscillation instead satisfies ω² + iγω = ω_SO², whose solution has real part √(ω_SO² − γ²/4). This is lower by 0.08 meV.

**Retardation.** Keep the magnetic field, with H along y. On each side it decays as exp(−κ|z|), with κ² = q² − εω²/c². Continuity of H_y and of E_x, which is proportional to (1/ε)∂H_y/∂z, gives

κ_ox/ε_ox + κ_Si/ε_Si = 0.

Move one term across, square, and insert both κ²:

q²(ε_Si² − ε_ox²) = (ω/c)² ε_ox ε_Si(ε_Si − ε_ox).

The decaying solution has ε_ox < 0, so the common factor ε_Si − ε_ox is nonzero and can be divided out:

q² = (ω/c)² ε_ox ε_Si/(ε_ox + ε_Si).   (9)

Put ε_ox = −ε_Si + δ. To leading order δ/ε_Si = −ε_Si(ω/cq)², so the nonretarded result requires q ≫ √ε_Si ω/c. In the example ω/c is 3.0 × 10⁻⁴ nm⁻¹ and the shift is −9 × 10⁻⁶ meV. At the much smaller wavevector q = 10ω_SO/c the shift grows to −0.26 meV.

**Silicon dispersion.** The constant ε_Si can be checked with one electronic oscillator at a rough 4 eV:

ε_Si(ω) = 1 + (ε_Si − 1)/[1 − (ħω/4 eV)²].

Using its value at ω_SO in (3) changes the phonon energy by −4 × 10⁻⁴ meV.

**5. Use for real devices**

The permittivities and the 56 meV phonon are rough values for Si/SiO2. The least certain is ε_∞ = 2.5: the square of the refractive index of SiO2 in visible light is about 2.1, and with that value (3) gives 59.5 meV. The SiO2 grown on silicon in devices is amorphous and has several broad polar bands, so the single-oscillator assumption fails for it. In the example that failure moves the lower mode by about 1 meV and leaves out a mode near 142 meV. It also places the longitudinal mode at 69.9 meV, where the two-oscillator model has its lower longitudinal mode at 63.5 meV. In the single-oscillator model at q = 0.5 nm⁻¹, a dense inversion layer with dynamic free-electron response moves the interface mode down by about 0.6 to 0.9 meV, depending on the thickness of the layer. At q = 0.29 nm⁻¹ the same response gives a larger downward shift, about 1.4 to 1.7 meV. In the two-oscillator model the lower mode lies only 1.7 meV above ω_TO, and its shifts are smaller: about 0.4 to 0.6 meV and 0.8 to 1.0 meV at the same two wavevectors. An ideal metal gate matters when qt is not large. The 2 nm oxide is thin enough for tunnelling leakage to matter in a device, but leakage is not part of this frequency calculation. A graded interface a few atomic layers thick is also omitted, and its effect has not been estimated here.

For a sharp interface, a thick oxide and weak carrier response, (3) is adequate at the level of 1 to 2 meV for the lower mode, provided the parameters are close to those used. With two separated oxide bands, solve F(ω²) = 0 for both modes. With a close metal gate, replace ε_Si by ε_Si tanh(qt) for each q. For one oscillator this gives (6). For two oscillators the replacement is made in F(ω²) = 0, and the 2 nm oxide then raises the lower mode by 0.38 meV at q = 0.5 nm⁻¹ and 1.0 meV at 0.29 nm⁻¹, instead of the 0.64 and 1.7 meV of (6). At high sheet density, a phonon frequency computed separately from the electrons should not be combined with an unscreened coupling without checking (7), because the same electrons alter both. The numerical output lists the inputs and results at higher precision for comparison with an implementation.

Computed values

```
eps_0, eps_inf, eps_Si: 3.9, 2.5, 11.7
TO energy: 56.0 meV
(eps_0+eps_Si)/(eps_inf+eps_Si): 1.09859
SO energy, formula: 58.696 meV
SO frequency: 14.19 THz
LO energy: 69.944 meV
eps_ox at SO energy: -11.7000
SO energy, grid, q=0.5/nm: 58.6957 meV
SO energy, grid, q=1.0/nm: 58.6957 meV
grid mode counts TO, SO, LO: 400, 1, 399
largest error of exp(-q|z|) profile: 1.9e-05
example q: 0.5 1/nm; decay length 1/q: 2.0 nm
temperature: 300 K; kT: 25.85 meV
thermal SO occupation: 0.1152
electron mass: 0.19 m_e; valleys: 2
absorption q range: 0.290 to 1.008 1/nm
metal gate, 2 nm oxide: 59.336 meV
  same, grid: 59.336 meV
  shift: +0.640 meV
metal gate, 5 nm oxide, shift: +0.029 meV
two-oscillator TO inputs: 56, 140 meV
intermediate permittivity: 3.0
two-oscillator SO modes: 57.677, 142.472 meV
  shift of lower mode: -1.018 meV
sheet density: 1.0e+13 1/cm2
sheet depth: 1.5 nm
static-sheet SO energy: 58.084 meV
  same, grid: 58.084 meV
  shift: -0.612 meV
cold-sheet modes: 57.645, 133.680 meV
  same, grid: 57.645, 133.680 meV
  shift of lower mode: -1.050 meV
hbar q v_F (zero-temperature v_F): 112.4 meV
damping gamma: 6.0 meV
absorbed-power peak, width: 58.696, 6.000 meV
free-decay frequency shift: -0.0767 meV
SO photon wavevector w/c: 2.97e-04 1/nm
retardation shift at example q: -9.0e-06 meV
retardation shift at q=10 w_SO/c: -0.257 meV
silicon oscillator energy: 4.0 eV
silicon dispersion shift: -4.3e-04 meV
```
